**Stable-law error of a heavy-tailed Monte Carlo mean**

For independent samples whose density falls as \(c_\pm|x|^{-1-a}\) with \(1<a<2\), the scaled error \(n^{1-1/a}(\bar X-\mu)\) tends to a stable law with exponent \(\Gamma(-a)[c_+(-ik)^a+c_-(ik)^a]\). Here \(\bar X\) is the mean of \(n\) samples, \(\mu\) the true mean and \(k\) the Fourier variable. The example is a mixed estimator of the interaction between two orthogonal determinants, in a two-site attractive Hubbard model without hopping. For this choice of states the one-spin overlap vanishes at zero field, which gives \(a=3/2\). The program asserts the field decoupling against matrix exponentials, the tail index and constant by quadrature, and the key Fourier integral by series and oscillatory quadrature. It also asserts that the exact finite-\(n\) characteristic function approaches the stable form, that the sample variance has the predicted random limit, and that sampled means follow the finite-\(n\) distribution. A two-sided case with \(a=1.3\) tests the sign of the skewness. The output shows the error exponent rising from 0.303 to 0.333 as \(n\) grows from \(10^2\) to \(10^{10}\). Two ordinary error bars cover the true mean in 79.2% of the runs with \(n=10^4\), against 95.45% for a Gaussian.

## Numerical check

```python
"""
Result under test: for independent samples whose density has tails
c_plus*x^-(1+a) and c_minus*|x|^-(1+a), 1 < a < 2, the scaled error
n^(1-1/a)*(sample mean - mu) tends to the stable law with log characteristic
function Gamma(-a)*[c_plus*(-ik)^a + c_minus*(ik)^a].
Example: two-site attractive Hubbard model, one electron of each spin.
  U    attraction strength (eV)        tau  imaginary-time step (1/eV)
  x    Gaussian auxiliary field        lam  field coupling, lam^2 = tau*U/2
  V(x) interaction-energy estimator between the doubly occupied antibonding
       and bonding determinants; it diverges where the overlap vanishes.
Energies are in eV, and k is in 1/eV.
"""
import math
import numpy as np
from scipy.constants import value
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import gamma

U, tau, a = 4.0, 0.25, 1.5
lam = math.sqrt(tau * U / 2)
mu = -U / (1 - math.exp(-tau * U))
c_minus = U / (math.sqrt(2 * math.pi * tau) * (math.exp(tau * U) - 1))
norm = math.sqrt(2 * math.pi) * (math.exp(tau * U) - 1) / 2
hartree = value("Hartree energy in eV")


def weight(x):
    return np.exp(-x * x / 2) * np.sinh(lam * x) ** 2 / norm


def estimator(x):
    return -(U / 2) * (1 + 1 / np.tanh(lam * x) ** 2)


def stable_log_cf(k, index, cp, cm):
    return gamma(-index) * (cp * (-1j * k) ** index + cm * (1j * k) ** index)


# --- the auxiliary-field representation against explicit matrices ---------
sz = np.diag([1.0, -1.0])
bond = np.array([1.0, 1.0]) / math.sqrt(2)
anti = np.array([1.0, -1.0]) / math.sqrt(2)
V_op = -U * np.diag([1.0, 0.0, 0.0, 1.0])
nodes, gh = np.polynomial.hermite_e.hermegauss(60)
gh = gh / gh.sum()
averaged = sum(g * np.kron(expm(lam * x * sz), expm(lam * x * sz))
               for x, g in zip(nodes, gh))
propagator = expm(-tau * V_op)
assert np.allclose(averaged, propagator, atol=1e-10)
left, right = np.kron(bond, bond), np.kron(anti, anti)
mu_matrix = (left @ V_op @ propagator @ right) / (left @ propagator @ right)
assert abs(mu_matrix - mu) < 1e-10
for x in (0.3, 1.1, 2.4):
    B = expm(lam * x * sz)
    pair = np.kron(B, B)
    local = (left @ V_op @ pair @ right) / (left @ pair @ right)
    assert abs(local - estimator(x)) < 1e-9
mu_field = 2 * quad(lambda x: weight(x) * estimator(x), 1e-12, 14,
                    epsabs=1e-11, limit=200)[0]
assert abs(2 * quad(weight, 0, 14)[0] - 1) < 1e-8
assert abs(mu_field - mu) < 1e-7


# --- tail exponent and tail constant from the field distribution ----------
def tail_probability(X):
    edge = brentq(lambda x: estimator(x) + X, 1e-6, 5, xtol=1e-15)
    return 2 * quad(weight, 0, edge, epsabs=0, epsrel=1e-11)[0]


p4, p6 = tail_probability(1e4), tail_probability(1e6)
tail_index = -math.log(p6 / p4) / math.log(100)
tail_constant = a * p6 * 1e6 ** a
assert abs(tail_index - a) < 1e-3
assert abs(tail_constant / c_minus - 1) < 1e-4

# --- the key Fourier integral: power series below 1, quadrature above -----
for index in (1.2, 1.5, 1.8):
    for k in (0.7, 1.6):
        inner = sum((1j * k) ** m / (math.factorial(m) * (m - index))
                    for m in range(2, 40))
        re = quad(lambda x: x ** (-1 - index), 1, np.inf,
                  weight="cos", wvar=k)[0]
        im = quad(lambda x: x ** (-1 - index), 1, np.inf,
                  weight="sin", wvar=k)[0]
        outer = re + 1j * im - 1 / index - 1j * k / (index - 1)
        formula = gamma(-index) * (-1j * k) ** index
        assert abs(inner + outer - formula) < 1e-6

# --- exact finite-n characteristic function on a rotated field contour ----
# Near x = 0 the contour leaves the real axis at 45 degrees, so that the
# rapid oscillation of exp(ikV) becomes exponential decay for k > 0.
t = np.linspace(-17, math.log(13), 1000)
r = np.exp(t)
contour = r + 1j * r / (1 + r * r)
slope = 1 + 1j * (1 - r * r) / (1 + r * r) ** 2
path_weight = 2 * weight(contour) * slope * r * (t[1] - t[0])
path_value = estimator(contour) - mu


def finite_log_cf(k, n):
    kn = k * n ** (-1 / a)
    d = np.expm1(1j * np.outer(kn, path_value)) @ path_weight
    series = d - d ** 2 / 2 + d ** 3 / 3 - d ** 4 / 4
    return n * np.where(abs(d) < 1e-3, series, np.log1p(d))


k_test = np.linspace(0.05, 2, 40)
limit_gap = np.max(abs(np.exp(finite_log_cf(k_test, 1e12))
                       - np.exp(stable_log_cf(k_test, a, 0, c_minus))))
assert limit_gap < 1e-3

# --- distribution functions by Fourier inversion, with k = u^2 ------------
g_nodes, g_weights = np.polynomial.legendre.leggauss(400)
u = 2 * (g_nodes + 1)
k_grid, inv_weight = u * u, 2 * g_weights * 2 / u


def cdf(z, log_cf):
    z = np.atleast_1d(z)
    wave = np.exp(log_cf[None, :] - 1j * np.outer(z, k_grid))
    return 0.5 - wave.imag @ inv_weight / math.pi


def quantile(p, log_cf):
    return brentq(lambda z: cdf(z, log_cf)[0] - p, -30, 15, xtol=1e-10)


limit_cf = stable_log_cf(k_grid, a, 0, c_minus)
levels = (0.025, 0.16, 0.50, 0.84, 0.975)
limit_q = [quantile(p, limit_cf) for p in levels]
limit_half = (limit_q[3] - limit_q[1]) / 2
sizes = [1e2, 1e4, 1e6, 1e8, 1e10]
halves = []
for n in sizes:
    lcf = finite_log_cf(k_grid, n)
    width = quantile(0.84, lcf) - quantile(0.16, lcf)
    halves.append(width / 2 * n ** (1 / a - 1))
exponents = [-math.log(halves[i + 1] / halves[i]) / math.log(100)
             for i in range(4)]
assert abs(exponents[-1] - (1 - 1 / a)) < 0.002
assert abs(halves[-1] * 1e10 ** (1 - 1 / a) / limit_half - 1) < 0.005

# --- limit law of the sample variance -------------------------------------
real_weight = 2 * weight(r) * r * (t[1] - t[0])
real_dev2 = (estimator(r) - mu) ** 2
n_big = 1e12
for q in (0.05, 0.2, 0.5):
    d = real_weight @ np.expm1(-q * real_dev2 / n_big ** (2 / a))
    predicted = c_minus * gamma(-a / 2) * q ** (a / 2) / 2
    assert abs(math.exp(n_big * math.log1p(d)) - math.exp(predicted)) < 5e-3

# --- real sampling: rejection from a shifted Gaussian ---------------------
# Weight and estimator are even in x, so one sign of the shift is enough.
rng = np.random.default_rng(12345)
total = 20_000_000
pool = np.empty(total)
filled = 0
while filled < total:
    x = rng.standard_normal(1_000_000) + 2 * lam
    x = x[rng.random(x.size) < 1 - 1 / np.cosh(2 * lam * x)]
    take = min(x.size, total - filled)
    pool[filled:filled + take] = estimator(x[:take]) - mu
    filled += take


def ks_distance(samples, z, reference):
    ecdf = np.searchsorted(np.sort(samples), z, side="right") / samples.size
    return np.max(abs(ecdf - reference))


z_grid = np.linspace(-20, 10, 301)
mc = []
for n in (100, 10_000):
    block = pool.reshape(-1, n)
    err = block.mean(axis=1)
    s2 = (np.einsum("ij,ij->i", block, block) - n * err ** 2) / (n - 1)
    bar = np.sqrt(s2 / n)
    dist = ks_distance(err * n ** (1 - 1 / a), z_grid,
                       cdf(z_grid, finite_log_cf(k_grid, n)))
    assert dist < 2 / math.sqrt(err.size)
    covered = np.mean(abs(err) < 2 * bar)
    high = np.mean(err > 2 * bar)
    low = np.mean(err < -2 * bar)
    assert covered < 0.94
    mc.append((n, err.size, dist, np.percentile(bar, [10, 50, 90]),
               covered, high, low))
bar_exponent = -math.log(mc[1][3][1] / mc[0][3][1]) / math.log(100)
assert bar_exponent < 0.42
del pool, block

# --- a two-sided case, to test the skewness of the limit ------------------
index2, p_plus, n2, reps2 = 1.3, 0.8, 2000, 5000
size = (1 - rng.random((reps2, n2))) ** (-1 / index2)
size *= np.where(rng.random((reps2, n2)) < p_plus, 1.0, -1.0)
mu2 = (2 * p_plus - 1) * index2 / (index2 - 1)
scaled2 = (size.mean(axis=1) - mu2) * n2 ** (1 - 1 / index2)
cp2, cm2 = index2 * p_plus, index2 * (1 - p_plus)
ks_right = ks_distance(scaled2, z_grid,
                       cdf(z_grid, stable_log_cf(k_grid, index2, cp2, cm2)))
ks_wrong = ks_distance(scaled2, z_grid,
                       cdf(z_grid, stable_log_cf(k_grid, index2, cm2, cp2)))
assert ks_right < 0.032 and ks_wrong > 0.1

# --- numbers for the text -------------------------------------------------
print(f"attraction U = {U:.2f} eV; time step tau = {tau:.2f} 1/eV")
print(f"field coupling lambda = {lam:.5f} (dimensionless)")
print(f"exact mean mu = {mu:.5f} eV = {mu / hartree:.6f} hartree")
print(f"mean by field quadrature = {mu_field:.5f} eV")
print(f"tail index measured, 1e4 to 1e6 eV = {tail_index:.5f}")
print(f"tail constant c_minus: formula = {c_minus:.5f} eV^1.5")
print(f"tail constant c_minus: measured = {tail_constant:.5f} eV^1.5")
print(f"Gamma(-3/2) = {gamma(-a):.5f}")
print(f"largest cf gap to limit at n=1e12 = {limit_gap:.1e}")
for p, zq in zip(levels, limit_q):
    print(f"limit law, quantile {100 * p:.1f}% = {zq:.4f} eV")
print(f"limit law, central-68% half-width = {limit_half:.4f} eV")
print(f"limit law, P(Z > 0) = {1 - cdf(0.0, limit_cf)[0]:.4f}")
for n, h in zip(sizes, halves):
    print(f"n={n:.0e}: exact half-width = {h:.6f} eV; "
          f"limit formula = {limit_half * n ** (1 / a - 1):.6f} eV")
print(f"half-width at n=1e4 = {halves[1] / hartree:.6f} hartree")
for i, e in enumerate(exponents):
    print(f"error exponent, n={sizes[i]:.0e} to {sizes[i+1]:.0e}: {e:.4f}")
print(f"samples for 10x smaller error: factor {10 ** (a / (a - 1)):.0f}")
print(f"n for half-width 0.01 eV (limit law) = "
      f"{(limit_half / 0.01) ** (a / (a - 1)):.2e}")
for n, reps, dist, bars, cov, high, low in mc:
    print(f"sampling n={n}: {reps} runs, CDF distance = {dist:.4f}")
    print(f"  error bar s/sqrt(n), 10/50/90% = "
          f"{bars[0]:.4f} / {bars[1]:.4f} / {bars[2]:.4f} eV")
    print(f"  within 2 bars = {100 * cov:.1f}%; mean too high = "
          f"{100 * high:.1f}%; too low = {100 * low:.2f}%")
print(f"exponent of median error bar, n=1e2 to 1e4 = {bar_exponent:.4f}")
print(f"nominal Gaussian 2-bar coverage = "
      f"{100 * math.erf(math.sqrt(2)):.2f}%")
print(f"two-sided case: a = {index2}, positive share = {p_plus}, "
      f"n = {n2}, runs = {reps2}")
print(f"  CDF distance, right skew = {ks_right:.4f}; "
      f"reversed skew = {ks_wrong:.4f}")
print("tests ok")
```

Output:

```
attraction U = 4.00 eV; time step tau = 0.25 1/eV
field coupling lambda = 0.70711 (dimensionless)
exact mean mu = -6.32791 eV = -0.232546 hartree
mean by field quadrature = -6.32791 eV
tail index measured, 1e4 to 1e6 eV = 1.50009
tail constant c_minus: formula = 1.85740 eV^1.5
tail constant c_minus: measured = 1.85741 eV^1.5
Gamma(-3/2) = 2.36327
largest cf gap to limit at n=1e12 = 6.9e-05
limit law, quantile 2.5% = -13.3362 eV
limit law, quantile 16.0% = -2.6546 eV
limit law, quantile 50.0% = 1.5250 eV
limit law, quantile 84.0% = 4.2815 eV
limit law, quantile 97.5% = 6.4354 eV
limit law, central-68% half-width = 3.4681 eV
limit law, P(Z > 0) = 0.6667
n=1e+02: exact half-width = 0.626712 eV; limit formula = 0.747178 eV
n=1e+04: exact half-width = 0.155343 eV; limit formula = 0.160975 eV
n=1e+06: exact half-width = 0.034420 eV; limit formula = 0.034681 eV
n=1e+08: exact half-width = 0.007460 eV; limit formula = 0.007472 eV
n=1e+10: exact half-width = 0.001609 eV; limit formula = 0.001610 eV
half-width at n=1e4 = 0.005709 hartree
error exponent, n=1e+02 to 1e+04: 0.3029
error exponent, n=1e+04 to 1e+06: 0.3272
error exponent, n=1e+06 to 1e+08: 0.3320
error exponent, n=1e+08 to 1e+10: 0.3331
samples for 10x smaller error: factor 1000
n for half-width 0.01 eV (limit law) = 4.17e+07
sampling n=100: 200000 runs, CDF distance = 0.0024
  error bar s/sqrt(n), 10/50/90% = 0.2184 / 0.4106 / 1.1944 eV
  within 2 bars = 70.4%; mean too high = 29.6%; too low = 0.00%
sampling n=10000: 2000 runs, CDF distance = 0.0230
  error bar s/sqrt(n), 10/50/90% = 0.0751 / 0.1122 / 0.2680 eV
  within 2 bars = 79.2%; mean too high = 20.8%; too low = 0.00%
exponent of median error bar, n=1e2 to 1e4 = 0.2817
nominal Gaussian 2-bar coverage = 95.45%
two-sided case: a = 1.3, positive share = 0.8, n = 2000, runs = 5000
  CDF distance, right skew = 0.0104; reversed skew = 0.4348
tests ok
```
